Film modulus and expansion from stress slopes on two substrates

**Problem**

The same metal film, 1 µm thick, is deposited on two wafers. Wafer A expands by α_A = 3 ppm/K and wafer B by α_B = 7 ppm/K. On heating, the film stress changes at the rates

s_A = −1.4 MPa/K,  s_B = −1.0 MPa/K.

Tension counts as positive. Both wafers are 600 µm thick with a radius of 50 mm; their biaxial moduli are 180 GPa (A) and 120 GPa (B). The film starts with a tension of 100 MPa on each and is heated by 60 K.

(a) Find the biaxial modulus M = E/(1 − ν) and the thermal expansion α_f of the film. State what must be assumed.

(b) How much does the bow of each wafer change, and how far does the finite film thickness alter the answer to (a)?

(c) Each slope carries an independent relative error of 1%. How uncertain are M and α_f?

**Hints**

1. A film much thinner than its wafer must take the wafer's in-plane expansion. Its elastic strain is that expansion minus the one it would have if it were free.

2. The top surface is free, so the stress normal to the film vanishes. Write Hooke's law for equal stresses in the two in-plane directions.

3. One wafer gives one equation for two unknowns. Subtract the equations to remove α_f; divide them to remove M.

4. For the bow, balance forces and moments about the middle plane of the wafer. The film pulls at a distance of half a wafer thickness.

5. For (c), compare the difference of the slopes with the slopes themselves.

**Solution**

*(a) Modulus and expansion*

Assume that the film is elastic, isotropic in its plane and firmly bonded, and consider it away from its edges. Let the temperature rise by dT. The in-plane strain of the film is the sum of an elastic part and its free expansion. With normal stress zero and both in-plane stresses changing by dσ, Hooke's law gives

dε = (dσ − ν dσ)/E + α_f dT = (1 − ν) dσ/E + α_f dT.

The thick wafer imposes dε = α_s dT, where α_s is its own expansion. Solving for the stress,

dσ/dT = s = M (α_s − α_f),  M = E/(1 − ν).

The slope is negative when the film expands more than the wafer: the wafer holds the film back, and heating drives it towards compression. Both measured slopes are negative, so α_f must exceed 7 ppm/K.

One wafer fixes the product M(α_s − α_f) and nothing more. For instance, M = 140 GPa with α_f = 13 ppm/K also gives −1.4 MPa/K on wafer A. On wafer B that pair would give −0.84 MPa/K, which the second measurement excludes.

Now assume that M and α_f are the same on both wafers and constant over the heating range. Then

s_A = M (α_A − α_f),
s_B = M (α_B − α_f).

Subtracting the first from the second removes α_f:

s_B − s_A = M (α_B − α_A),

M = (s_B − s_A)/(α_B − α_A) = (0.4 MPa/K)/(4 × 10⁻⁶ /K) = 1.0 × 10⁵ MPa = 100 GPa.

Dividing the equations removes M. Cross-multiplication gives

s_A (α_B − α_f) = s_B (α_A − α_f),

and collecting the terms in α_f,

α_f (s_B − s_A) = α_A s_B − α_B s_A,

α_f = (α_A s_B − α_B s_A)/(s_B − s_A) = [3(−1.0) − 7(−1.4)]/0.4 ppm/K = 6.8/0.4 ppm/K = 17 ppm/K.

On a plot of stress slope against wafer expansion, the data lie on a straight line. Its gradient is M, and it crosses zero at α_f, where film and wafer expand alike. Both wafers lie well to the left of that crossing, so α_f is an extrapolation from 7 to 17 ppm/K on a baseline of 4 ppm/K. If α_A and α_B coincide, the baseline vanishes and the two unknowns can no longer be separated.

The slopes do not give E and ν separately. The pairs E = 80 GPa, ν = 0.20 and E = 65 GPa, ν = 0.35 have the same M and produce the same two slopes.

*(b) Bow and finite thickness*

Let h_f and h_s be the thicknesses of film and wafer, and M_s the biaxial modulus of the wafer. Measure z upwards from the middle plane of the wafer, with the film on top. All changes are taken per kelvin. Relative to its free expansion, the wafer has the strain

e(z) = ε₀ − c z,

where c is the change of curvature, positive when the edges rise. To lowest order in h_f/h_s the film carries the force s h_f per unit width at z = h_s/2. The wafer stress M_s e(z) has the moment

∫ M_s (ε₀ − c z) z dz = −M_s c h_s³/12,

since the ε₀ term is odd in z and integrates to zero. No external moment acts, so

−M_s c h_s³/12 + s h_f h_s/2 = 0,

c = 6 s h_f/(M_s h_s²).

This is the Stoney relation. For wafer A,

c_A = 6(−1.4 × 10⁶)(10⁻⁶)/[(180 × 10⁹)(600 × 10⁻⁶)²] = −1.296 × 10⁻⁴ /(m K).

For wafer B the same arithmetic gives −1.389 × 10⁻⁴ /(m K). A shallow spherical cap of curvature κ and radius R_w has height κR_w²/2. After heating by 60 K the bow has therefore changed by

A: (−1.296 × 10⁻⁴)(60)(0.050)²/2 m = −9.7 µm,
B: −10.4 µm.

Wafer B bends more although its stress slope is smaller, because its modulus is lower. The raw bows thus rank the wafers in the opposite order to the stresses, and each curvature must be converted with its own wafer's modulus and thickness.

The next order in t = h_f/h_s has two sources. First, the centre of the film lies at (h_s/2)(1 + t), which lengthens the lever arm by the factor 1 + t. Secondly, the wafer yields a little to the film. Force balance, M_s h_s ε₀ + s h_f = 0, gives ε₀ = −s t/M_s. Bending adds the strain −c h_s/2 = −3 s t/M_s at the top of the wafer. The film strain changes by the sum, −4 s t/M_s, and the film stress by M times this, so it is reduced by the factor 1 − 4tM/M_s. Multiplying the two factors and keeping first order in t,

s_apparent = s [1 + t (1 − 4M/M_s)],

where s is still the thick-wafer value M(α_s − α_f). With t = 1/600 the correction is −0.20% on A and −0.39% on B. Minimising the elastic energy of the complete two-layer plate gives the same values to this accuracy. A film with true values of 100 GPa and 17 ppm/K would therefore be inferred, without the correction, as 100.26 GPa and 16.94 ppm/K. Conversely, if −1.4 and −1.0 MPa/K are slopes obtained from curvature with the Stoney relation, correcting them turns the answer to (a) into 99.74 GPa and 17.06 ppm/K. The change is negligible here.

Two further conditions can be checked. The stress falls from 100 MPa to 100 − 1.4 × 60 = 16 MPa on A and to 40 MPa on B. With a yield stress taken as 150 MPa, the film stays elastic; on A, compressive yield would need a rise of (100 + 150)/1.4 K = 179 K at constant slope. The largest bow due to film stress is 17.4 µm, at the start on wafer B. A deflection w over radius R_w stretches the middle plane by at most about (w/R_w)², against a bending strain of about h_s w/R_w². Their ratio is at most about w/h_s, so the stretching energy is no more than roughly (w/h_s)² = 8 × 10⁻⁴ of the bending energy. Linear plate theory suffices.

*(c) Uncertainty*

Let the relative errors of the slopes be r_A and r_B, so that δs_A = s_A r_A and δs_B = s_B r_B. From the formula for M, at first order,

δM/M = (s_B r_B − s_A r_A)/(s_B − s_A) = 3.5 r_A − 2.5 r_B.

For the expansion, write α_f = α_A − s_A/M and vary both factors:

δα_f = −(s_A/M)(r_A − δM/M).

Here −s_A/M = 14 ppm/K, and r_A − δM/M = −2.5 r_A + 2.5 r_B. Hence

δα_f = 35 (r_B − r_A) ppm/K.

Independent errors add in quadrature. For 1% each,

δM/M = 1% × √(3.5² + 2.5²) = 4.3%,
δα_f = 0.35 × √2 ppm/K = 0.5 ppm/K.

Random sampling of such errors gives 4.30% and 0.498 ppm/K, in agreement. The modulus suffers because it rests on a difference of 0.4 MPa/K between slopes of 1.0 and 1.4 MPa/K.

A common error, r_A = r_B = r, behaves differently. It changes M by the same fraction r and leaves α_f unchanged, because stretching the vertical axis of the plot does not move a zero crossing. An error in the film thickness is of this kind if both films are equally thick. An error in the modulus of one wafer is not: 1% on wafer A alone shifts the inferred M by 3.5%. The wafer moduli are also taken as constant. If they fall by 7 × 10⁻⁵ /K (A) and 1.2 × 10⁻⁴ /K (B), rates like those of Si and GaAs, and this is ignored, the result becomes about 101 GPa and 16.9 ppm/K, a larger shift than that from the finite film thickness.

The wafer expansions matter as well. If α_A is entered 0.1 ppm/K too high, the baseline shrinks to 3.9 ppm/K and the result is 102.6 GPa and 16.75 ppm/K. The same error in α_B gives 97.6 GPa and 17.35 ppm/K. The expansion of a real wafer varies with temperature, so an average over the heating range must be used. The plain mean is exact when the expansion varies linearly with temperature; otherwise the straight-line fit weights the middle of the range more, a difference of only about 0.002 ppm/K for silicon between 300 and 360 K.

Stress relaxation during heating enters as a false slope. A loss of 1 MPa of tension, spread evenly over the 60 K, adds −0.017 MPa/K. On wafer A alone this gives 104.2 GPa and 16.6 ppm/K. On both wafers it cancels in the difference, so M stays at 100 GPa while α_f rises to 17.2 ppm/K.

**Variation 1: the film softens on heating**

*Let the modulus fall as M(θ) = M(1 − bθ), with θ the temperature rise and b = 4 × 10⁻⁴ /K. What do straight-line fits over 0 ≤ θ ≤ Θ = 60 K give?*

With starting stress σ₀, the elastic strain is σ₀/M + (α_s − α_f)θ. Multiplying by M(θ),

σ = σ₀ + [M(α_s − α_f) − bσ₀] θ − bM(α_s − α_f) θ².

To find the fitted slope of θ², write

θ² = (θ − Θ/2)² + Θθ − Θ²/4.

The first term is even about the centre of the range and contributes no slope to a fit with evenly spaced points, so θ² contributes Θ. Therefore

s_fit = M(α_s − α_f)(1 − bΘ) − bσ₀.

With bΘ = 0.024 and bσ₀ = 0.04 MPa/K on both wafers, the second term cancels in the difference. The inferred modulus is M(1 − bΘ) = 97.6 GPa, the value at the hot end of the range. The zero crossing moves up by

bσ₀/[M(1 − bΘ)] = 0.04/(0.976 × 10⁵) /K = 0.41 ppm/K,

to 17.4 ppm/K. A stress that is present before heating thus affects a measurement of stress changes.

The outcome depends on how that stress arose. Suppose instead that both films are stress-free at one common temperature, 71.4 K above the start. Wafer A then still starts at 100 MPa, but wafer B starts at 71.4 MPa. The strain is now (α_s − α_f)(θ − 71.4 K), so the whole stress curve is proportional to α_s − α_f, and so is its fitted slope. The zero crossing stays at 17 ppm/K. The gradient becomes M(1 − bΘ + b × 71.4 K) = 100.5 GPa.

**Variation 2: the two films are not alike**

*The film on wafer B is 5% stiffer than that on A, with the same α_f. What is inferred, and would a third wafer reveal the fault?*

The slope on B becomes 1.05 × (−1.0) = −1.05 MPa/K. Then

M = 0.35/(4 × 10⁻⁶) MPa = 87.5 GPa,
α_f = [3(−1.05) + 9.8]/0.35 ppm/K = 19.0 ppm/K.

The inferred modulus lies below those of both films, 100 and 105 GPa. The formulas treat the extra stiffness on B as a smaller effect of wafer expansion. Two slopes determine two unknowns and leave nothing over to expose this.

Add a wafer with α_C = 5 ppm/K, carrying the film of wafer A. Its slope is 100 GPa × (5 − 17) ppm/K = −1.20 MPa/K. The line through the other two points predicts their mean, (−1.40 − 1.05)/2 = −1.225 MPa/K. The gap is 0.025 MPa/K. With 1% errors, the third slope is uncertain by 0.012 MPa/K and the mean by √(0.014² + 0.0105²)/2 = 0.009 MPa/K, together 0.015 MPa/K. The gap is less than two standard deviations, so one such wafer gives a hint rather than proof. The outcome depends on the third film: with the stiffness of film B the gap is 0.035 MPa/K, about 2.3 standard deviations, while a film 2.5% stiffer than that on A leaves only 0.005 MPa/K and hides the fault. Nor does a straight line exclude other faults: equal relaxation on all wafers shifts the line without bending it.

**Comparison with real films**

The parameters are round values in the regime of metal interconnect films on semiconductor wafers. Wafer B resembles (100) GaAs, with an expansion of roughly 6 ppm/K and a biaxial modulus of roughly 120 GPa; a (111) GaAs wafer is stiffer, at about 170 GPa. The film is not aluminium: its modulus is close, but aluminium expands by roughly 23 ppm/K. The assumption that the films are identical needs checking, since grain orientation can depend on the substrate and many metals are elastically anisotropic. In copper, for example, the biaxial modulus of grains with a (111) plane parallel to the surface is more than twice that of grains with a (100) plane, so a change of orientation can cause a mismatch far above 5%. Among the systematic effects sized here, the assumed 5% mismatch moves the result furthest, by −12.5% in M and +2 ppm/K in α_f. The numerical output lists these cases side by side, with α written as a.

Values computed for the example and the checks

```
stress slopes A, B: -1.4, -1.0 MPa/K
substrate expansions A, B: 3, 7 ppm/K
slope difference B-A: 0.4 MPa/K
film biaxial modulus M: 100.0 GPa
film expansion a_f: 17.0 ppm/K
same slopes with nu = 0.20: E = 80.0 GPa
same slopes with nu = 0.35: E = 65.0 GPa
predicted slope at 5 ppm/K: -1.20 MPa/K
film, wafer thickness: 1, 600 um
wafer radius: 50 mm; heating: 60 K
start stress: 100 MPa
wafer A: biaxial modulus 180 GPa
  curvature slope -1.296e-04 1/(m K)
  bow change on heating -9.72 um
  start bow from film stress 11.57 um
  stress after heating 16 MPa
  thickness effect on slope -0.204 %
wafer B: biaxial modulus 120 GPa
  curvature slope -1.389e-04 1/(m K)
  bow change on heating -10.42 um
  start bow from film stress 17.36 um
  stress after heating 40 MPa
  thickness effect on slope -0.388 %
independent slope error assumed: 1 %
  resulting spread of M: 4.30 %
  same from random sampling: 4.30 %
  resulting spread of a_f: 0.495 ppm/K
  same from random sampling: 0.498 ppm/K
common 1 % scale error: M = 101.0 GPa, a_f = 17.0 ppm/K
softening coefficient b: 4.0e-04 1/K
common stress-free point: 71.4 K above start
  start stress on B in that case: 71.4 MPa
inferred M (GPa) and a_f (ppm/K) with one effect present:
  finite film thickness: 100.26, 16.94
  a_A entered 0.1 ppm/K high: 102.56, 16.75
  a_B entered 0.1 ppm/K high: 97.56, 17.35
  softening, equal start stress: 97.60, 17.41
  softening, common free temp.: 100.46, 17.00
  1 MPa relaxation on A only: 104.17, 16.60
  1 MPa relaxation on A and B: 100.00, 17.17
  film on B 5% stiffer: 87.50, 19.00
yield stress assumed: 150 MPa
heating to compressive yield on A: 179 K
(largest bow / thickness)^2: 8.4e-04
```
